# The enthalpy cost of reducing hafnia with silicon: test program

```python
"""
Result under test: HfO2 + Si -> Hf + SiO2 (all solid) has a reaction enthalpy
    dH = dfH(SiO2) - dfH(HfO2), about +2.4 eV per formula unit,
where dfH is the standard formation enthalpy.
Thermal estimate for harmonic solids with 12 modes on each side:
    dG(T) ~ dH(T0) + 12 kB T ln(w_p / w_r),
where w_r and w_p are the mode energies of reactants and products and
T0 is the temperature at which dH is known.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

# Given formation enthalpies in kJ/mol
formation = {"HfO2": -1145.0, "SiO2": -911.0, "Hf": 0.0, "Si": 0.0, "O2": 0.0}
# Atoms of Hf, Si, O in one formula unit
atoms = {"HfO2": (1, 0, 2), "SiO2": (0, 1, 2), "Hf": (1, 0, 0),
         "Si": (0, 1, 0), "O2": (0, 0, 2), "HfSi2": (1, 2, 0)}

# Balanced reaction from conservation of atoms
species = ["HfO2", "Si", "Hf", "SiO2"]
composition = sp.Matrix([[atoms[s][i] for s in species] for i in range(3)])
null_vectors = composition.nullspace()
assert len(null_vectors) == 1
vector = null_vectors[0] / (-null_vectors[0][0])
reaction = {s: int(c) for s, c in zip(species, vector)}
assert reaction == {"HfO2": -1, "Si": -1, "Hf": 1, "SiO2": 1}


def reaction_enthalpy(coefficients, table, element_reference):
    """Products minus reactants, with total enthalpies of all substances."""
    return sum(c * (table[s] + np.dot(atoms[s], element_reference))
               for s, c in coefficients.items())


# Hess's law: arbitrary element references must cancel
dH_kJ = formation["SiO2"] - formation["HfO2"]
rng = np.random.default_rng(4)
references = rng.uniform(-5000.0, 5000.0, size=(20, 3))
for ref in references:
    assert abs(reaction_enthalpy(reaction, formation, ref) - dH_kJ) < 1e-8
# Control: without the silicon reactant the references do not cancel
unbalanced = {"HfO2": -1, "Hf": 1, "SiO2": 1}
control = [reaction_enthalpy(unbalanced, formation, r) for r in references]
assert np.ptp(control) > 100.0

# Conversion to one formula unit, checked by way of the hartree
eV_per_kJmol = 1000.0 / (const.N_A * const.e)
dH = dH_kJ * eV_per_kJmol
hartree_J = const.physical_constants["Hartree energy"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
dH_hartree = dH_kJ * 1000.0 / const.N_A / hartree_J
assert abs(dH_hartree * hartree_eV - dH) < 1e-7
assert abs(dH - 2.4) < 0.05

# Thermal model: explicit sums over oscillator levels
kB = const.k / const.e
T0, T = 298.15, 1300.0
w_r, w_p = 0.04, 0.02
n_modes = 3 * sum(atoms["HfO2"] + atoms["Si"])
assert n_modes == 3 * sum(atoms["Hf"] + atoms["SiO2"]) == 12
levels = np.arange(6000) + 0.5


def mean_energy(w, temperature):
    weights = np.exp(-levels * w / (kB * temperature))
    return np.sum(levels * w * weights) / np.sum(weights)


def free_energy(w, temperature):
    weights = np.exp(-levels * w / (kB * temperature))
    return -kB * temperature * np.log(np.sum(weights))


def gibbs_from_levels(wr, wp):
    static = dH - n_modes * (mean_energy(wp, T0) - mean_energy(wr, T0))
    return static + n_modes * (free_energy(wp, T) - free_energy(wr, T))


dG_sum = gibbs_from_levels(w_r, w_p)
shift_leading = n_modes * kB * T * np.log(w_p / w_r)
shift_second = n_modes * (w_p**2 - w_r**2) * (
    1 / (24 * kB * T) - 1 / (12 * kB * T0))
dG_leading = dH + shift_leading
dG_second = dG_leading + shift_second
# Neglected fourth-order terms are a few meV for these mode energies
assert abs(dG_second - dG_sum) < 0.005
assert abs(dG_second - dG_sum) < abs(dG_leading - dG_sum)
# The leading formula must become accurate for soft modes
assert abs(gibbs_from_levels(0.004, 0.002) - dH - shift_leading) < 0.001
assert dG_sum > 0

# Softening ratio at which dG vanishes
ratio_formula = np.exp(dH / (n_modes * kB * T))
ratio_root = brentq(lambda r: gibbs_from_levels(w_r, w_r / r), 2.0, 20.0)
# The leading formula omits quantum terms of a few percent here
assert abs(ratio_root / ratio_formula - 1) < 0.06

# Size of the neglected pressure-volume term for a generous volume
volume_A3 = 100.0
pV = 1e5 * volume_A3 * 1e-30 / const.e
assert pV < 1e-3

# Disilicide: formation enthalpy at which the cost is cancelled
silicide_reaction = {"HfO2": -1, "Si": -3, "HfSi2": 1, "SiO2": 1}


def silicide_cost(f_silicide):
    table = dict(formation, HfSi2=f_silicide)
    return reaction_enthalpy(silicide_reaction, table, references[0])


f_break_even = brentq(silicide_cost, -1000.0, 0.0)
assert abs(f_break_even + dH_kJ) < 1e-6

# Oxidation of silicon by oxygen from outside
oxidation = {"Si": -1, "O2": -1, "SiO2": 1}
dH_oxidation = reaction_enthalpy(
    oxidation, formation, references[1]) * eV_per_kJmol
assert dH_oxidation < 0

print("INPUTS AND REACTION ENTHALPY")
print(f"Formation enthalpy HfO2: {formation['HfO2']:.0f} kJ/mol")
print(f"Formation enthalpy SiO2: {formation['SiO2']:.0f} kJ/mol")
print("Coefficients HfO2, Si, Hf, SiO2:", [reaction[s] for s in species])
print(f"Reaction enthalpy: {dH_kJ:.0f} kJ/mol")
print(f"Avogadro constant: {const.N_A:.6e} 1/mol")
print(f"Elementary charge: {const.e:.6e} C")
print(f"1 kJ/mol per formula unit: {eV_per_kJmol:.7f} eV")
print(f"HfO2 formation: {formation['HfO2'] * eV_per_kJmol:.3f} eV")
print(f"SiO2 formation: {formation['SiO2'] * eV_per_kJmol:.3f} eV")
print(f"Reaction enthalpy per formula unit: {dH:.3f} eV")
print(f"Reaction enthalpy per formula unit: {dH_hartree:.5f} hartree")
print(f"Reaction enthalpy per oxygen atom: {dH / 2:.3f} eV")
print("THERMAL MODEL")
print(f"Reference temperature T0: {T0:.2f} K")
print(f"Model temperature T: {T:.0f} K")
print(f"kB T0: {kB * T0:.5f} eV")
print(f"kB T: {kB * T:.5f} eV")
print(f"Modes per formula unit on each side: {n_modes}")
print(f"Reactant mode energy: {w_r:.2f} eV")
print(f"Product mode energy: {w_p:.2f} eV")
print(f"Leading thermal shift: {shift_leading:.3f} eV")
print(f"Second-order thermal shift: {shift_second:.3f} eV")
print(f"dG, leading formula: {dG_leading:.3f} eV")
print(f"dG, with second order: {dG_second:.3f} eV")
print(f"dG, explicit level sums: {dG_sum:.3f} eV")
print(f"Break-even ratio w_r/w_p, leading formula: {ratio_formula:.2f}")
print(f"Break-even ratio w_r/w_p, level sums: {ratio_root:.2f}")
print(f"Volume for pV estimate: {volume_A3:.0f} cubic angstrom")
print(f"pV at 1 bar: {pV:.1e} eV")
print("LIMITS OF THE CONCLUSION")
print("Break-even formation enthalpy of HfSi2: "
      f"{f_break_even * eV_per_kJmol:.3f} eV per formula unit")
print(f"Si + O2 -> SiO2 enthalpy: {dH_oxidation:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS AND REACTION ENTHALPY
Formation enthalpy HfO2: -1145 kJ/mol
Formation enthalpy SiO2: -911 kJ/mol
Coefficients HfO2, Si, Hf, SiO2: [-1, -1, 1, 1]
Reaction enthalpy: 234 kJ/mol
Avogadro constant: 6.022141e+23 1/mol
Elementary charge: 1.602177e-19 C
1 kJ/mol per formula unit: 0.0103643 eV
HfO2 formation: -11.867 eV
SiO2 formation: -9.442 eV
Reaction enthalpy per formula unit: 2.425 eV
Reaction enthalpy per formula unit: 0.08913 hartree
Reaction enthalpy per oxygen atom: 1.213 eV
THERMAL MODEL
Reference temperature T0: 298.15 K
Model temperature T: 1300 K
kB T0: 0.02569 eV
kB T: 0.11203 eV
Modes per formula unit on each side: 12
Reactant mode energy: 0.04 eV
Product mode energy: 0.02 eV
Leading thermal shift: -0.932 eV
Second-order thermal shift: 0.041 eV
dG, leading formula: 1.493 eV
dG, with second order: 1.535 eV
dG, explicit level sums: 1.533 eV
Break-even ratio w_r/w_p, leading formula: 6.07
Break-even ratio w_r/w_p, level sums: 6.31
Volume for pV estimate: 100 cubic angstrom
pV at 1 bar: 6.2e-05 eV
LIMITS OF THE CONCLUSION
Break-even formation enthalpy of HfSi2: -2.425 eV per formula unit
Si + O2 -> SiO2 enthalpy: -9.442 eV
ALL CHECKS PASSED
```
